# Tersoff's Branch-Point Criterion from the Cell-Averaged Green Function: verification in Python

```python
"""Branch-point criterion for the cell-averaged Green function.
Result under test: G(N,E) = BZ average of sum_n exp(i k N)/(E-E_n)
equals -(1/N) d/dE sum_j lambda_j(E)**N, with |lambda_j| < 1.
For the slowest real solution lambda = exp(-q), the contribution is
q'(E) exp(-q N), so valence and conduction parts cancel at q'(E_B)=0.
N: separation in cells; k: wavevector along the separation;
u = 2-cos(kx)-cos(ky): transverse variable; energies in eV.
The two-orbital model has gap GAP, longitudinal hoppings TV, TC,
odd coupling P, and transverse hoppings WV, WC.
A continuum cosine potential (hbar^2/2m = 1, period 2 pi) tests many bands.
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

GAP, TV, TC, P, WV, WC = 1.0, 0.5, 1.5, 0.5, 0.1, 0.3


def bands(k, u=0.0):
    """Valence and conduction energies at real wavevector."""
    ev = -2*TV*(1-np.cos(k)) - 2*WV*u
    ec = GAP + 2*TC*(1-np.cos(k)) + 2*WC*u
    root = np.sqrt(((ec-ev)/2)**2 + 4*P**2*np.sin(k)**2)
    return (ev+ec)/2-root, (ev+ec)/2+root


def evanescent(energy, u=0.0, branch=-1):
    """Return q and dq/dE; branch -1 is the slow solution, +1 the fast."""
    a, b = energy+2*WV*u, GAP-energy+2*WC*u
    qa = 4*(TV*TC-P**2)
    qb = 2*(TC*a+TV*b)+8*P**2
    y = (qb+branch*np.sqrt(qb**2-4*qa*a*b))/(2*qa)
    slope = (2*(TC-TV)*y-(b-a))/(2*qa*y-qb)
    q = np.arccosh(1+y)
    return q, slope/np.sinh(q)


kgrid = 2*np.pi*np.arange(512)/512
chain_v, chain_c = bands(kgrid)


def chain_parts(n, energy):
    phase = np.cos(n*kgrid)
    return (np.mean(phase/(energy-chain_v)),
            np.mean(phase/(energy-chain_c)))


# Branch point from coincidence of the two energy sheets.
coeff = [(TV+TC)**2-4*P**2, -GAP*(TV+TC)-8*P**2, GAP**2/4]
y_b = min(np.roots(coeff).real)
e_b = GAP/2-(TC-TV)*y_b
q_b = np.arccosh(1+y_b)
best = minimize_scalar(lambda e: -evanescent(e)[0], bounds=(0.05, 0.95),
                       method="bounded", options={"xatol": 1e-10})
assert abs(best.x-e_b) < 1e-6 and abs(-best.fun-q_b) < 1e-10
assert chain_v.max() < 1e-12 and chain_c.min() > GAP-1e-12
q_fast, dq_fast = evanescent(e_b, branch=1)
assert q_fast > q_b
print(f"Chain: valence top {chain_v.max():.4f} eV, "
      f"conduction bottom {chain_c.min():.4f} eV")
print(f"Model hoppings TV, TC, P, WV, WC: {TV}, {TC}, {P}, {WV}, {WC} eV")
print(f"Branch point E_B: {e_b:.6f} eV; midgap: {GAP/2:.6f} eV")
print(f"Decay constant q_B: {q_b:.6f} per cell")
print(f"Fast decay constant at E_B: {q_fast:.6f} per cell")

# Real-space inversion, band sum and evanescent formula.
length = 160
shift = np.roll(np.eye(length), 1, axis=1)
hop = np.array([[TV, P], [-P, -TC]])
ham = np.kron(shift, hop)
ham = ham+ham.T+np.kron(np.eye(length), np.diag([-2*TV, GAP+2*TC]))
for energy in (0.2, e_b, 0.7):
    inverse = np.linalg.inv(energy*np.eye(2*length)-ham)
    for n in (1, 3, 8):
        block = inverse[:2, 2*n:2*n+2]
        direct = sum(chain_parts(n, energy))
        formula = sum(dq*np.exp(-q*n) for q, dq in
                      (evanescent(energy, branch=s) for s in (-1, 1)))
        assert abs(np.trace(block)-direct) < 1e-10
        assert abs(direct-formula) < 1e-10
    if energy == e_b:
        local = np.diag(inverse[:2, 16:18])
        assert min(abs(local)) > 1e-3
        assert abs(local.sum()) < 1e-4*abs(local[0])
        print("Orbital-resolved G at E_B, N=8: "
              f"{local[0]:.7f}, {local[1]:.7f} 1/eV")

print("Chain at E_B: N, S_v (1/eV), S_c (1/eV), S_c/S_v")
for n in (1, 2, 4, 8, 16):
    sv, sc = chain_parts(n, e_b)
    print(f"  {n:2d}  {sv:.8e}  {sc:.8e}  {sc/sv:.8f}")
print("Chain finite-separation zeros: N, E_0 (eV), E_0-E_B (eV)")
zero_shifts = []
for n in (1, 2, 4, 8):
    zero = brentq(lambda e: sum(chain_parts(n, e)), 0.05, 0.95, xtol=1e-13)
    zero_shifts.append(abs(zero-e_b))
    print(f"  {n:2d}  {zero:.8f}  {zero-e_b:.3e}")
assert zero_shifts[-1] < 1e-5 and zero_shifts[2] < zero_shifts[1]/5

# Asymptotic strength at the branch point and dominance away from it.
step = 1e-3
curv = (evanescent(e_b+step)[1]-evanescent(e_b-step)[1])/(2*step)
ratios = []
for n in (20, 40):
    asym = np.sqrt(abs(curv)/(2*np.pi*n))*np.exp(-q_b*n)
    ratios.append(chain_parts(n, e_b)[0]/asym)
assert curv < 0 and abs(2*ratios[1]-ratios[0]-1) < 0.01
print(f"Curvature q'' at E_B: {curv:.6f} per cell per eV^2")
print(f"S_v/asymptotic at N=20, 40: {ratios[0]:.6f}, {ratios[1]:.6f}")
low_v, low_c = chain_parts(40, 0.1)
high_v, high_c = chain_parts(40, 0.8)
assert abs(low_c/low_v) < 0.02 and abs(high_v/high_c) < 0.1
rate = np.log(abs(chain_parts(50, 0.1)[1]/chain_parts(60, 0.1)[1]))
assert abs(rate-10*q_b-1.5*np.log(1.2)) < 0.15
print(f"N=40: S_c/S_v at 0.1 eV = {low_c/low_v:.3e}; "
      f"S_v/S_c at 0.8 eV = {high_v/high_c:.3e}")

# Three-dimensional model: direct BZ averages.
kz = 2*np.pi*np.arange(160)/160
kt = 2*np.pi*np.arange(40)/40
u_direct = 2-np.cos(kt)[:, None]-np.cos(kt)[None, :]
bulk_v, bulk_c = bands(kz[:, None], u_direct.ravel()[None, :])


def bulk_parts(n, energy):
    phase = np.cos(n*kz)
    return (np.mean(phase*np.mean(1/(energy-bulk_v), axis=1)),
            np.mean(phase*np.mean(1/(energy-bulk_c), axis=1)))


kf = 2*np.pi*np.arange(200)/200
u_fine = 2-np.cos(kf)[:, None]-np.cos(kf)[None, :]
assert np.argmin(evanescent(e_b, u_fine)[0]) == 0


def slow_bulk(energy, n):
    q, dq = evanescent(energy, u_fine)
    return np.mean(dq*np.exp(-n*(q-q.min())))


def transverse_mass(energy):
    return (evanescent(energy, step)[0]-evanescent(energy, -step)[0])/(2*step)


mass = transverse_mass(e_b)
dmass = (transverse_mass(e_b+step)-transverse_mass(e_b-step))/(2*step)
slope_pred = dmass/(mass*abs(curv))
print(f"Transverse m: {mass:.6f}; dm/dE: {dmass:.6f} 1/eV")
print(f"Predicted N(E_0-E_B) at large N: {slope_pred:.6f} eV")
print("3D zeros: N, E_0 (eV), N(E_0-E_B) (eV)")
scaled = {}
for n in (12, 24, 64, 256, 512):
    zero = brentq(slow_bulk, 0.25, 0.8, args=(n,), xtol=1e-13)
    if n <= 24:
        direct_zero = brentq(lambda e: sum(bulk_parts(n, e)), 0.25, 0.8,
                             xtol=1e-11)
        assert abs(direct_zero-zero) < 1e-6
        zero = direct_zero
    scaled[n] = n*(zero-e_b)
    print(f"  {n:3d}  {zero:.7f}  {scaled[n]:.6f}")
assert abs((2*scaled[512]-scaled[256])/slope_pred-1) < 0.02
balance = []
print("3D at E_B: N, (S_v+S_c)/(S_v-S_c), ratio to asymptotic law")
for n in (24, 48):
    sv, sc = bulk_parts(n, e_b)
    value = (sv+sc)/(sv-sc)
    law = dmass/(2*mass)*np.sqrt(2*np.pi/(abs(curv)*n))
    balance.append(value/law)
    print(f"  {n:2d}  {value:.7f}  {value/law:.6f}")
assert abs(2*balance[1]-balance[0]-1) < 0.05

# Continuum: plane-wave bands against integration across one cell.
V = 0.15
nodes, weights = np.polynomial.legendre.leggauss(100)
nodes, weights = nodes/2, weights/2
plane = np.arange(-40, 41)
coupling = V*(np.eye(81, k=1)+np.eye(81, k=-1))
levels = np.array([np.linalg.eigvalsh(np.diag((k+plane)**2)+coupling)
                   for k in nodes])
edges = np.linalg.eigvalsh(np.diag((0.5+plane)**2)+coupling)[:2]


def half_trace(energy):
    def rhs(x, f):
        w = 2*V*np.cos(x)-energy
        return [f[1], w*f[0], f[3], w*f[2]]
    end = solve_ivp(rhs, (0, 2*np.pi), [1, 0, 0, 1], method="DOP853",
                    rtol=1e-11, atol=1e-12).y[:, -1]
    return (end[0]+end[3])/2


def trace_slope(energy, h=1e-4):
    return (half_trace(energy+h)-half_trace(energy-h))/(2*h)


def continuum_parts(n, energy):
    w = weights*np.cos(2*np.pi*n*nodes)
    return (w@(1/(energy-levels[:, 0])),
            w@np.sum(1/(energy-levels[:, 1:]), axis=1))


width = edges[1]-edges[0]
cont_b = brentq(trace_slope, edges[0]+0.1*width, edges[1]-0.1*width,
                xtol=1e-10)
test_e = edges[0]+0.25*width
mu = half_trace(test_e)
lam = mu+np.sqrt(mu**2-1)
dlam = trace_slope(test_e)*(1+mu/np.sqrt(mu**2-1))
print(f"Continuum V: {V}; gap edges: {edges[0]:.6f}, {edges[1]:.6f} "
      "(hbar^2/2m=1, period 2 pi)")
print(f"Continuum E_B: {cont_b:.6f}; midgap: {edges.mean():.6f} (same units)")
print("Continuum at E_B: N, S_v, S_c, sum (inverse energy units)")
for n in (1, 2, 3):
    assert abs(sum(continuum_parts(n, test_e))+lam**(n-1)*dlam) < 2e-5
    sv, sc = continuum_parts(n, cont_b)
    assert abs(sv+sc) < 2e-5 and abs(sv) > 1e-3
    print(f"  {n}  {sv:.7f}  {sc:.7f}  {sv+sc:.2e}")

print("success")
```

Running it gives:

```
Chain: valence top 0.0000 eV, conduction bottom 1.0000 eV
Model hoppings TV, TC, P, WV, WC: 0.5, 1.5, 0.5, 0.1, 0.3 eV
Branch point E_B: 0.434259 eV; midgap: 0.500000 eV
Decay constant q_B: 0.360648 per cell
Fast decay constant at E_B: 1.715073 per cell
Orbital-resolved G at E_B, N=8: 0.0154891, -0.0154886 1/eV
Chain at E_B: N, S_v (1/eV), S_c (1/eV), S_c/S_v
   1  3.23733729e-01  -2.56801966e-01  -0.79325057
   2  1.58483888e-01  -1.46439484e-01  -0.92400234
   4  5.44465183e-02  -5.40564942e-02  -0.99283656
   8  9.32099020e-03  -9.32058122e-03  -0.99995612
  16  3.74295631e-04  -3.74295631e-04  -1.00000000
Chain finite-separation zeros: N, E_0 (eV), E_0-E_B (eV)
   1  0.49969255  6.543e-02
   2  0.45076654  1.651e-02
   4  0.43535442  1.096e-03
   8  0.43426341  4.865e-06
Curvature q'' at E_B: -1.505226 per cell per eV^2
S_v/asymptotic at N=20, 40: 0.984418, 0.991923
N=40: S_c/S_v at 0.1 eV = -6.737e-05; S_v/S_c at 0.8 eV = -2.724e-04
Transverse m: 0.221880; dm/dE: 0.177968 1/eV
Predicted N(E_0-E_B) at large N: 0.532870 eV
3D zeros: N, E_0 (eV), N(E_0-E_B) (eV)
   12  0.4812127  0.563450
   24  0.4566356  0.537049
   64  0.4425429  0.530196
  256  0.4363361  0.531844
  512  0.4352982  0.532328
3D at E_B: N, (S_v+S_c)/(S_v-S_c), ratio to asymptotic law
  24  0.1570874  0.939216
  48  0.1136729  0.961160
Continuum V: 0.15; gap edges: 0.089568, 0.387892 (hbar^2/2m=1, period 2 pi)
Continuum E_B: 0.217180; midgap: 0.238730 (same units)
Continuum at E_B: N, S_v, S_c, sum (inverse energy units)
  1  -0.8992551  0.8992537  -1.37e-06
  2  0.2661275  -0.2661271  3.18e-07
  3  -0.0877618  0.0877617  -1.45e-07
success
```
